\section{Metal in the sidewall pores of a low-$k$ trench: Bruggeman's effective medium and its percolation threshold}

A barrier precursor that enters the sidewall pores of a low-$k$ trench leaves metal inside the dielectric. The penetrated layer is then a mixture of metal-filled pores and insulating skeleton. This section derives its effective permittivity and conductivity, and the metal fraction at which it begins to conduct.

\subsection{Premises and conventions}

The volume fraction of the pore phase is $P$, with $0<P<1$, and that of the matrix is $1-P$. The following premises are used.

\begin{enumerate}
\item Both phases are linear and isotropic. The mixture is homogeneous and isotropic on a scale that is large against a pore and small against the layer.
\item The fields are quasi-static, so that $\mathbf E=-\nabla V$, and the sum of conduction and displacement current has no divergence.
\item The mean field in each phase equals the field inside a sphere of that phase, embedded in a uniform medium that has the effective permittivity $k$ and carries the remote field $E_0$.
\item The effective permittivity is the ratio of the averages, $\langle D\rangle=\varepsilon_0 k\langle E\rangle$.
\end{enumerate}

Fields vary as $e^{j\omega t}$ with $\omega>0$. In a phase with real relative permittivity $k'$ and conductivity $\sigma$, the total current density is $\sigma\mathbf E+j\omega\varepsilon_0k'\mathbf E$. It equals $j\omega\mathbf D$ if $\mathbf D=\varepsilon_0 k\mathbf E$ with the complex relative permittivity
\begin{equation}
k=k'-\frac{j\sigma}{\omega\varepsilon_0}.
\label{complexk}
\end{equation}
The symbols $k_p$, $k_m$ and $k$ denote this quantity for the pore phase, the matrix and the mixture. The matrix is an ideal insulator, so $k_m$ is real and positive.

The number of dimensions is $d$. For $d=3$ the embedded bodies are spheres. For $d=2$ they are long parallel cylinders with the field across their axes.

\subsection{Step 1: the field inside one embedded sphere}

Let the sphere have radius $a$ and permittivity $k_i$, and let $E_0$ point along $x$. For a function $g(r)$ of the distance from the centre, the product rule gives
\begin{equation}
\nabla^2\left[x\,g(r)\right]=x\left[g''+\frac{d+1}{r}\,g'\right].
\label{laplace}
\end{equation}
The bracket vanishes for constant $g$ and for $g=r^{-d}$. The second choice gives $d(d+1)-d(d+1)=0$ as the coefficient of $r^{-d-2}$. A potential that is finite at the centre and has the required remote field is therefore
\begin{equation}
V_{\rm in}=-E_i x,\qquad V_{\rm out}=-E_0x+\frac{q\,x}{r^{d}},
\label{potentials}
\end{equation}
with constants $E_i$ and $q$. Continuity of $V$ at $r=a$ requires
\begin{equation}
E_0-\frac{q}{a^d}=E_i .
\label{matchV}
\end{equation}
Along a ray, $x$ is proportional to $r$, so $x\,r^{-d}$ varies as $r^{1-d}$. Continuity of the normal component of $\mathbf D$ then requires
\begin{equation}
k\left[E_0+(d-1)\frac{q}{a^d}\right]=k_iE_i .
\label{matchD}
\end{equation}
Equation (\ref{matchV}) gives $q/a^d=E_0-E_i$. Inserted in (\ref{matchD}), it leaves $d\,kE_0=[k_i+(d-1)k]E_i$, so
\begin{equation}
E_i=\frac{d\,k}{k_i+(d-1)k}\,E_0 .
\label{inside}
\end{equation}
The inner field is uniform and does not depend on the radius. Pores of different sizes therefore contribute according to their volume.

\subsection{Step 2: the self-consistency condition}

By the fourth premise, $\langle D\rangle-\varepsilon_0k\langle E\rangle=0$. Written as a sum over the two phases, this is
\begin{equation}
P(k_p-k)E_p+(1-P)(k_m-k)E_m=0 .
\label{average}
\end{equation}
Inserting (\ref{inside}) for each phase and dividing by $d\,kE_0$, which is not zero, gives Bruggeman's equation
\begin{equation}
P\,\frac{k_p-k}{k_p+(d-1)k}+(1-P)\,\frac{k_m-k}{k_m+(d-1)k}=0 .
\label{bruggeman}
\end{equation}
For $d=3$ the denominators are $k_p+2k$ and $k_m+2k$.

The condition also makes the mean field equal to the remote field. Equation (\ref{inside}) can be written as
\begin{equation}
\frac{E_i}{E_0}=1-\frac{k_i-k}{k_i+(d-1)k},
\label{meanfield}
\end{equation}
and the volume average of the last term is the left side of (\ref{bruggeman}), which vanishes. Hence $\langle E\rangle=E_0$.

\subsection{Step 3: the quadratic and its root}

Take $d\ge 2$ and $k_p\neq k_m$. Multiplying (\ref{bruggeman}) by both denominators and collecting powers of $k$ gives
\begin{equation}
(d-1)k^2-(A k_p+B k_m)k-k_pk_m=0,
\label{quadratic}
\end{equation}
\begin{equation}
A=dP-1,\qquad B=d-1-dP .
\label{AB}
\end{equation}
The multiplication adds no false roots. If one denominator vanished at a root, the multiplied equation would reduce to a product of nonzero factors.

For real positive $k_p$ the product of the two roots is $-k_pk_m/(d-1)$, which is negative. One root is thus positive and the other negative. A passive dielectric stores positive energy, so the positive root applies:
\begin{equation}
k=\frac{Ak_p+Bk_m+\sqrt{\Delta}}{2(d-1)},\qquad
\Delta=(Ak_p+Bk_m)^2+4(d-1)k_pk_m .
\label{root}
\end{equation}

For conducting pores $k_p$ is complex, and the sign of the square root needs a separate argument. Multiplying out (\ref{AB}) shows that
\begin{equation}
AB+d-1=d^2P(1-P).
\label{identity}
\end{equation}
The discriminant therefore becomes
\begin{equation}
\Delta=A^2k_p^2+2Mk_pk_m+B^2k_m^2,\qquad M=d^2P(1-P)+d-1>0 .
\label{disc}
\end{equation}
Write $k_p=u-jv$ with $u>0$ and $v=\sigma_p/(\omega\varepsilon_0)>0$. Then
\begin{equation}
\mathrm{Im}\,\Delta=-2v\,(A^2u+Mk_m)<0 .
\label{imdisc}
\end{equation}
As $v$ grows from zero, $\Delta$ starts on the positive real axis and stays in the lower half-plane. It never meets zero or the negative real axis. The square root with positive real part is thus continuous in $v$ and joins the positive root at $v=0$. Equation (\ref{root}) holds for conducting pores with this square root, which lies in the fourth quadrant of the complex plane.

\subsection{Step 4: the static limit on both sides of the threshold}

As $\omega\to0$ at fixed $\sigma_p>0$, $|k_p|$ grows without bound. For $A\neq0$, expanding (\ref{disc}) gives
\begin{equation}
\sqrt{\Delta}=|A|k_p+\frac{Mk_m}{|A|}+O\!\left(\frac{1}{k_p}\right).
\label{expand}
\end{equation}
The leading sign is fixed because $k_p$ and $\sqrt\Delta$ both lie in the fourth quadrant. The sign of $A$ now separates two cases. Both use $M=AB+2(d-1)$, which follows from (\ref{identity}).

\paragraph{Below the threshold, $dP<1$.} Here $|A|=-A$, and the terms proportional to $k_p$ in (\ref{root}) cancel. What remains is
\begin{equation}
k\to\frac{k_m}{2(d-1)}\left[B+\frac{M}{|A|}\right]
=\frac{k_m}{2(d-1)}\,\frac{M-AB}{|A|}
=\frac{k_m}{1-dP}.
\label{below}
\end{equation}
The limit is real and finite. The static conductivity is $\sigma=-\lim\,\omega\varepsilon_0\,\mathrm{Im}\,k=0$. The layer is an insulator whose static permittivity grows without bound as $P$ approaches $1/d$.

\paragraph{Above the threshold, $dP>1$.} Here $|A|=A$, and the terms proportional to $k_p$ add:
\begin{equation}
k=\frac{dP-1}{d-1}\,k_p+\frac{d^2P(1-P)}{(d-1)(dP-1)}\,k_m+O\!\left(\frac1{k_p}\right).
\label{above}
\end{equation}
The second coefficient comes from $B+M/A=2(AB+d-1)/A$ together with (\ref{identity}). Comparing the imaginary part with (\ref{complexk}) gives the static conductivity
\begin{equation}
\sigma=\sigma_p\,\frac{dP-1}{d-1}.
\label{sigma}
\end{equation}
It rises linearly from zero at $P=1/d$ and reaches $\sigma_p$ at $P=1$. The real part of (\ref{above}) also diverges as $P$ falls towards $1/d$. Its second term there approaches $k_m/(dP-1)$, which mirrors (\ref{below}).

\paragraph{At the threshold, $dP=1$.} Now $A=0$ and $M=2(d-1)$, so $\Delta$ is dominated by $4(d-1)k_pk_m$ and
\begin{equation}
k\simeq\sqrt{\frac{k_pk_m}{d-1}},\qquad
k'\simeq\sqrt{\frac{\sigma_pk_m}{2(d-1)\,\omega\varepsilon_0}} .
\label{at}
\end{equation}
The second form uses $k_p\simeq-j\sigma_p/(\omega\varepsilon_0)$ and $\sqrt{-j}=(1-j)/\sqrt2$. The real part grows as $\omega^{-1/2}$, while $-\omega\varepsilon_0\,\mathrm{Im}\,k$ falls as $\omega^{1/2}$. At this composition the static permittivity is infinite and the static conductivity is zero.

The percolation threshold is therefore
\begin{equation}
P_c=\frac1d .
\label{threshold}
\end{equation}
For three dimensions the results read
\begin{equation}
k=\frac{k_m}{1-3P}\quad\left(P<\tfrac13\right),\qquad
\sigma=\sigma_p\,\frac{3P-1}{2}\quad\left(P>\tfrac13\right).
\label{three}
\end{equation}

The case $d=1$ was set aside because (\ref{quadratic}) then loses its square term. Equation (\ref{bruggeman}) itself becomes $1/k=P/k_p+(1-P)/k_m$, the rule for slabs in series. With $|k_p|\to\infty$ it gives $k=k_m/(1-P)$, which is finite for every $P<1$. The threshold is $P_c=1$, in agreement with (\ref{threshold}).

\subsection{Step 5: partly filled pores}

Let the film have porosity $\varphi$, and let metal occupy a fraction $\theta$ of the pore volume, so that $P=\theta\varphi$. The empty pores are a third phase. Steps 1 and 2 apply to each phase separately, so (\ref{bruggeman}) gains one term per phase. In the static insulating state the metal term tends to $P$, and $k$ is a positive zero of
\begin{equation}
G(k)=P+\sum_i f_i\,\frac{k_i-k}{k_i+(d-1)k},\qquad \sum_i f_i=1-P,
\label{many}
\end{equation}
where $i$ runs over the insulating phases with volume fractions $f_i$ and permittivities $k_i>0$. Each term of the sum has the derivative
\begin{equation}
-\frac{f_i\,d\,k_i}{[k_i+(d-1)k]^2}<0 ,
\label{slope}
\end{equation}
so $G$ decreases steadily. It starts at $G(0)=1$ and, for $d\ge2$, tends to $(dP-1)/(d-1)$ as $k\to\infty$. A finite positive zero exists if and only if $dP<1$. The threshold thus depends on the metal fraction alone, whatever the permittivities of the insulating phases. In terms of the filling it is
\begin{equation}
\theta_c=\frac{1}{d\,\varphi}.
\label{fill}
\end{equation}
For $d=3$, a film with porosity below $1/3$ would need $\theta_c>1$, so filling its pores cannot bring it to the threshold in this model.

\subsection{Numerical illustration: a low-$k$ wall between two metal lines}

Consider a model wall of porous dielectric between two trenches. The skeleton has an assumed permittivity of 3.0, and the porosity is an assumed 0.25. The wall has an assumed width $s=$ 20 nm. On each side, metal fills all pores to an assumed depth $t=$ 3 nm. The two lines are treated as parallel plates, the penetrated layers as homogeneous, and the empty pores as vacuum with permittivity 1.

\paragraph{Untouched film.} Equation (\ref{root}) with $d=3$, $k_p=1$ and $P=\varphi$ gives $k_0=$ 2.38.

\paragraph{Penetrated layer.} The metal fraction equals the porosity and lies below $1/3$. Equation (\ref{three}) gives $k_L=$ 12.0.

The static limit can be checked at finite frequency. With an assumed metal conductivity of 10⁶ S/m, an assumed real part $u=1$ and an assumed frequency of 1 GHz, the complex root (\ref{root}) differs from $k_L$ by a relative amount of 4.5 × 10⁻⁶.

\paragraph{Capacitance between the lines.} The normal component $D$ is the same in all three layers, so the voltage is $(D/\varepsilon_0)[2t/k_L+(s-2t)/k_0]$. A uniform wall of the same width has the same capacitance if its permittivity is
\begin{equation}
k_{\rm wall}=\frac{s}{2t/k_L+(s-2t)/k_0}.
\label{wall}
\end{equation}
The result is $k_{\rm wall}=$ 3.13. Metal in the pores raises the capacitance of this model wall by a factor of 1.32. If the porosity is increased towards $1/3$, $k_L$ diverges while $k_0$ stays finite, and the factor tends to $s/(s-2t)=$ 1.43. The penetrated layers then act as extensions of the lines.

\paragraph{A more porous film.} With an assumed porosity of 0.40 and the same metal, depth and width, complete filling exceeds the threshold. Equation (\ref{fill}) places the onset of conduction at a filling of $\theta_c=$ 0.833. At complete filling, (\ref{three}) gives a layer conductivity of 1.00 × 10⁵ S/m. The sheet resistance $1/(\sigma t)$ of one penetrated layer is 3330 ohm per square. The same metal that adds capacitance in the first film forms a conducting sidewall layer in the second.